Appendix A. Barrier and damping of a magnetic nanoparticle from its mean transition path time

A.1 Overdamped transition paths

Let a coordinate x perform Markovian diffusion in a free energy F(x), with diffusion coefficient D(x) and β = 1/(k_B T). The equilibrium density is proportional to exp(−βF), and the backward operator is

Lf = exp(βF) [D exp(−βF) f′]′.

A transition path leaves x = −a and reaches x = a without returning to −a. The committor q(x), the probability of reaching a before −a, obeys Lq = 0 with q(−a) = 0 and q(a) = 1. Hence

q(x) = (1/I) ∫₋ₐˣ [exp(βF)/D] dy,  I = ∫₋ₐᵃ [exp(βF)/D] dx.  (A1)

Let w(x) be the expected exit time from the interval, with trajectories that exit at −a counted as zero. It obeys Lw = −q and vanishes at both ends. Trajectories that exit at a last w/q on average, so the mean transition path time is the limit t_TP = w′(−a)/q′(−a).

Multiply Lw = −q by (1 − q) exp(−βF) and integrate by parts. Because D exp(−βF) q′ = 1/I is constant, the integral left over is proportional to w(a) − w(−a) = 0. The boundary term then shows that D exp(−βF) w′ at −a equals the integral of exp(−βF) q(1 − q). Division by 1/I gives

t_TP = ∫₋ₐᵃ exp(−βF) q(1 − q) dx × ∫₋ₐᵃ [exp(βF)/D] dx.  (A2)

A.2 The parabolic barrier

Take constant D and F = −κx²/2. The barrier height, measured from the boundaries, is ΔF = κa²/2. With u = x√(βκ/2) and b = √(βΔF), the committor is q = (1 + erf u/erf b)/2, and (A2) becomes

βDκ t_TP = (√π/erf b) ∫₀ᵇ exp(u²) (erf²b − erf²u) du.  (A3)

For large b, write the bracket as (1 − erf²u) − (1 − erf²b). The second part contributes a term that vanishes as 1/b², since 1 − erf²b approaches 2 exp(−b²)/(b√π) and the integral of exp(u²) approaches exp(b²)/(2b). In the first part, the identity

1 − erf²u = (4/π) ∫₀¹ exp[−u²(1 + v²)]/(1 + v²) dv

allows the integration over u:

√π ∫₀ᵇ exp(u²) (1 − erf²u) du = 2 ∫₀¹ erf(bv) [1/v − v/(1 + v²)] dv.

Integrate the 1/v term by parts and use ∫₀^∞ exp(−y²) ln y dy = −(√π/4)(γ + 2 ln 2), where γ = 0.577 is Euler's constant. That term approaches 2 ln b + γ + 2 ln 2, and the other approaches −ln 2. For βΔF ≫ 1, therefore,

t_TP ≈ ln(2 exp(γ) βΔF)/(βDκ).  (A4)

At fixed curvature and diffusion coefficient, the time grows logarithmically with barrier height. For βΔF = 9, (A3) gives βDκ t_TP = 3.41 and (A4) gives 3.47; for βΔF = 100 they give 5.870 and 5.876.

A.3 The uniaxial particle

Model an Fe nanoparticle in zero field as one rigid moment μ with energy E_b sin²θ, where θ is the angle to the easy axis. The moment obeys the Gilbert equation with damping constant α and a white-noise thermal field; high damping means α > 1. By axial symmetry, Brown's Fokker–Planck equation closes in z = cos θ. Solid angle is uniform in z, so no entropic term enters F, and Section A.1 applies with

βF = σ(1 − z²),  D(z) = D₀(1 − z²),  σ = βE_b,  (A5)

D₀ = [α/(1 + α²)] g μ_B k_B T/(ħμ).  (A6)

Here g is the g factor and μ_B the Bohr magneton. For boundaries z = ±a with 0 < a < 1, the barrier is parabolic with βκ = 2σ and βΔF = σa². Define

J(z) = ∫₀ᶻ exp(−σy²)/(1 − y²) dy.

Then q = [1 + J(z)/J(a)]/2, and (A2) reads

D₀ t_TP = B(σ) = [1/J(a)] ∫₀ᵃ exp(σz²) [J(a)² − J(z)²] dz.  (A7)

The second observable is the mean time τ between reversals, which is the mean first-passage time from −a to a. With zero flux at z = −1, the first-passage formula is

τ = ∫₋ₐᵃ dz [exp(βF)/D] ∫₋₁ᶻ exp(−βF) dy.

The inner integral is half its value over the full range plus an odd function of z, which drops out. Thus

D₀ τ = A(σ) = 2J(a) ∫₀¹ exp(σz²) dz.  (A8)

The parabolic approximation replaces D(z) by D₀ and takes σa² ≫ 1. Laplace's method for (A8), together with (A4), then gives

A_p = √π exp(σ)/(2σ√σ),  B_p = Λ/(2σ),  Λ = ln(2 exp(γ) σa²).  (A9)

A.4 Data and inversion

The particle has N = 200000 atoms and is held at T = 300 K, with boundaries at a = 0.5. The model gives each atom the spin moment of bulk bcc Fe, 2.13 μ_B (compiled value, Ekholm 2018), takes μ as N times this moment, and uses an assumed g = 2. The following rounded values, made for the exercise, stand for the output of a path-sampling calculation:

τ = (6.3 ± 0.7) s,  t_TP = (1.24 ± 0.03) ns.

The uncertainties are independent standard errors. The unknowns are E_b and α, and the values inferred for them belong to the model.

The diffusion coefficient cancels from the ratio of the two times:

τ/t_TP = A(σ)/B(σ).  (A10)

The data give ln(τ/t_TP) = 22.35. In the parabolic approximation, (A10) becomes τ/t_TP = √(π/σ) exp(σ)/Λ. Its high-barrier root is σ_p = 24.50, and the corresponding diffusion coefficient is B_p/t_TP = 0.0507 ns⁻¹.

To retain D(z) and the finite barrier, start from σ_p and iterate with the integrals (A7) and (A8):

σ → σ + [ln(τ/t_TP) − ln(A/B)]/s_p.

Here s_p = 1 − 1/(2σ) − 1/(σΛ) is the slope of ln(A_p/B_p), evaluated at σ_p. Two steps satisfy (A10) to a relative error below 10⁻⁵ and give

σ = 24.52,  D₀ = B(σ)/t_TP = 0.0539 ns⁻¹.

Equation (A6) now fixes r = α/(1 + α²) = ħμD₀/(g μ_B k_B T) = 0.292. Real solutions require r ≤ 1/2, which holds here, and they are

α = [1 ± √(1 − 4r²)]/(2r).  (A11)

The two roots, 3.10 and 0.322, are reciprocals and reproduce the data equally well. The premise of high damping selects the larger.

A.5 Propagation of errors

Let s_A = d ln A/dσ and s_B = d ln B/dσ. To first order, (A7) and (A8) give

δ ln τ = s_A δσ − δ ln D₀,  δ ln t_TP = s_B δσ − δ ln D₀.

With S = s_A − s_B, the solution is

δσ = (δ ln τ − δ ln t_TP)/S,  δ ln D₀ = (s_B δ ln τ − s_A δ ln t_TP)/S.  (A12)

For independent relative errors ε_τ and ε_t of the two times, squaring and averaging yields

var(σ) = (ε_τ² + ε_t²)/S²,
var(ln D₀) = (s_B² ε_τ² + s_A² ε_t²)/S²,
cov(σ, ln D₀) = (s_B ε_τ² + s_A ε_t²)/S².  (A13)

The parabolic forms give s_A ≈ 1 − 3/(2σ) and s_B ≈ −(1 − 1/Λ)/σ. The latter is negative for Λ > 1: at fixed a and D₀, raising σ shortens the transition paths, because the curvature grows faster than the logarithm. Central differences of the full integrals give s_A = 0.937 and s_B = −0.0266.

The data have ε_τ = 11 % and ε_t = 2.4 %. By (A13), the standard error of σ is 0.12, that of D₀ is 2.4 %, and their correlation coefficient is 0.085. The reversal time supplies 95 % of the variance of σ, while the transition path time supplies 98 % of the variance of ln D₀.

At fixed T and g, differentiating (A6) gives

δ ln α = −[(α² + 1)/(α² − 1)] (δ ln D₀ + δ ln μ).  (A14)

The amplification factor diverges as α approaches 1 and equals 1.23 here. An error in μ passes into α through this factor and leaves σ and D₀ unchanged. With μ, T and g held fixed, the inferred parameters are

E_b = σk_B T = (0.634 ± 0.003) eV,  α = 3.10 ± 0.09.

The parabolic approximation shifts σ by 0.16 standard errors and lowers D₀ by 2.4 standard errors, which would give α = 3.33. For these data it therefore recovers the barrier within its standard error, whereas the damping requires the integral (A7) to reach that accuracy.